**Flux reduction by an intact coating on a polymer film**

The program tests $F=1+(L_c/L_s)(P_s/P_c)$, the steady flux through a bare film divided by that through the coated film. Here $L$ is thickness, $P$ is permeability, and the subscripts $s$ and $c$ denote the polymer substrate and the coating. A boundary-value solution for the concentration, with separate diffusivities and solubilities, gives $F=51.0000$, in agreement with the formula. The program also asserts that reversing the layers leaves the steady flux unchanged and that, with the coating on the feed side, the interface pressure is the feed pressure divided by $F$. Time-dependent filling reproduces the predicted lags of 166.67 s for the bare film and 497.79 s for the coated film. For small holes and for a wide tear, the simple estimates both give a reduction of 25.5, and axisymmetric finite-volume calculations agree to about 1%. The small-hole value printed, 25.755, includes a grid error of about 0.05; the converged reduction is 25.7. The wide tear gives 25.3. With the chosen activation energies, the reduction falls to 28.364 at 323 K.

## Verification by program

```python
"""
Result under test: an intact coating on a polymer film divides the steady
permeation flux by F = 1 + (L_c/L_s)*(P_s/P_c), which is 51 for the example.
L: thickness, D: diffusivity, S: solubility, P = D*S: permeability.
Suffix s: polymer substrate; suffix c: coating. Pressure p is scaled by the
feed pressure, and the downstream pressure is zero.
Lengths are in um and times in s unless a name says otherwise.
"""
import numpy as np
from scipy import constants, sparse
from scipy.sparse.linalg import spsolve

# Round model parameters, in the rough regime of N2 in a glassy polyester
L_s, L_c = 10.0, 0.050
permeability_ratio = 1.0e-4
D_s, S_s = 0.1, 1.0             # um^2/s; solubility relative to polymer
S_c = 0.1
D_c = permeability_ratio * D_s * S_s / S_c
P_s_barrer = 0.005
T_ref, T_use = 298.0, 323.0    # K
E_s, E_c = 0.30, 0.50          # eV, activation energies of permeation
hole_radius, tear_radius = 0.5, 500.0
gas_diffusivity_cm2_s, gas_film_cm = 0.2, 0.1

substrate = (L_s, D_s, S_s)
coating = (L_c, D_c, S_c)


def steady_concentration(layers, n=40):
    """Solve Fick's law for concentration, with partition at interfaces."""
    size = len(layers) * (n + 1)
    A, b = np.zeros((size, size)), np.zeros(size)
    A[0, 0], b[0] = 1.0, layers[0][2]
    for k, (length, diff, sol) in enumerate(layers):
        start = k * (n + 1)
        for i in range(start + 1, start + n):
            A[i, i - 1:i + 2] = [1.0, -2.0, 1.0]
        end = start + n
        if k == len(layers) - 1:
            A[end, end] = 1.0
        else:
            length2, diff2, sol2 = layers[k + 1]
            A[end, end], A[end, end + 1] = 1 / sol, -1 / sol2
            g1, g2 = diff * n / length, diff2 * n / length2
            # Flux out of this layer minus flux into the next one is zero
            A[end + 1, end - 1:end + 3] = [g1, -g1, -g2, g2]
    c = np.linalg.solve(A, b)
    length, diff, _ = layers[-1]
    flux = diff * (c[-2] - c[-1]) * n / length
    return flux, c[n] / layers[0][2]


def chain_matrix(links):
    """Conservation matrix for neighbouring cells joined by conductances."""
    diagonal = np.r_[links, 0.0] + np.r_[0.0, links]
    return sparse.diags([-links, diagonal, -links], [-1, 0, 1], format="csc")


def transient_lag(layers, n=150, dt=2.0, steps=4000):
    """Fill an empty film and obtain its lag from the accumulated outflow."""
    dx = np.concatenate([np.full(n, x[0] / n) for x in layers])
    diff = np.concatenate([np.full(n, x[1]) for x in layers])
    sol = np.concatenate([np.full(n, x[2]) for x in layers])
    half = dx / (2 * diff * sol)
    K = chain_matrix(1 / (half[:-1] + half[1:])).toarray()
    K[0, 0] += 1 / half[0]
    K[-1, -1] += 1 / half[-1]
    capacity = sol * dx
    inverse = np.linalg.inv(np.diag(capacity) + dt * K)
    source = np.zeros(len(dx))
    source[0] = dt / half[0]
    p, released = np.zeros(len(dx)), 0.0
    for _ in range(steps):
        p = inverse @ (capacity * p + source)
        flux = p[-1] / half[-1]
        released += dt * flux
    return flux, steps * dt - released / flux


def graded_faces(length, first=0.002, growth=1.15):
    """Cell faces from zero to length, finest near zero."""
    n = int(np.ceil(np.log(1 + length * (growth - 1) / first)
                    / np.log(growth)))
    widths = growth ** np.arange(n)
    return np.r_[0.0, np.cumsum(widths) * length / widths.sum()]


def damaged_relative_flux(radius, cell_radius):
    """Flux relative to bare film for one open hole per circular cell."""
    inner = radius - graded_faces(radius)[::-1]
    outer = radius + graded_faces(cell_radius - radius)
    rf = np.r_[inner, outer[1:]]
    rf[0] = 0.0
    zf = graded_faces(L_s)
    rc, zc = (rf[1:] + rf[:-1]) / 2, (zf[1:] + zf[:-1]) / 2
    dz, area = np.diff(zf), np.diff(rf**2) / 2
    radial = chain_matrix(rf[1:-1] / np.diff(rc))
    vertical = chain_matrix(1 / np.diff(zc)).tolil()
    vertical[-1, -1] += 2 / dz[-1]
    coating_resistance = L_c / permeability_ratio
    top = area / (dz[0] / 2 + np.where(rc < radius, 0, coating_resistance))
    first_cell = np.zeros(len(dz))
    first_cell[0] = 1.0
    K = (sparse.kron(sparse.diags(area), vertical)
         + sparse.kron(radial, sparse.diags(dz))
         + sparse.kron(sparse.diags(top), sparse.diags(first_cell)))
    p = spsolve(K.tocsc(), np.kron(top, first_cell))
    p = p.reshape(len(area), len(dz))
    outflow = np.sum(area * p[:, -1]) * 2 / dz[-1]
    return outflow * L_s / (cell_radius**2 / 2)


# Intact coating: formula against the concentration boundary-value problem
resistance_ratio = (L_c / L_s) / permeability_ratio
F = 1 + resistance_ratio
bare_flux, _ = steady_concentration([substrate])
coated_flux, interface_p = steady_concentration([coating, substrate])
reversed_flux, _ = steady_concentration([substrate, coating])
F_numeric = bare_flux / coated_flux
assert abs(F_numeric / 51 - 1) < 1e-7
assert abs(F / F_numeric - 1) < 1e-7
assert abs(reversed_flux / coated_flux - 1) < 1e-7
assert abs(interface_p * F - 1) < 1e-7
# Different D and S with the same product must leave the steady flux alone
other_coating = (L_c, D_c / 20, S_c * 20)
other_flux, _ = steady_concentration([other_coating, substrate])
assert abs(other_flux / coated_flux - 1) < 1e-7

# Time lags: closed expressions against time-dependent filling
q = 1 / F
lag_bare = L_s**2 / (6 * D_s)
lag_polymer_part = L_s**2 * (0.5 - q / 3) / D_s
lag_coating_part = L_c**2 * (1 + 2 * q) / (6 * D_c)
lag_coated = lag_polymer_part + lag_coating_part
flux_bare_late, lag_bare_numeric = transient_lag([substrate])
flux_coated_late, lag_coated_numeric = transient_lag([coating, substrate])
assert abs(lag_bare_numeric / lag_bare - 1) < 0.005
assert abs(lag_coated_numeric / lag_coated - 1) < 0.005
assert abs(flux_bare_late / flux_coated_late / F - 1) < 1e-5

# Damage that should double the coated flux, by two limiting estimates
hole_density = 1 / (4 * hole_radius * L_s * F)
hole_cell = 1 / np.sqrt(np.pi * hole_density)
hole_fraction = np.pi * hole_radius**2 * hole_density
hole_flux = damaged_relative_flux(hole_radius, hole_cell)
hole_extra = 4 * hole_radius * L_s * hole_density
# Five percent covers finite film thickness, back leakage and grid error
assert abs((hole_flux - 1 / F) / hole_extra - 1) < 0.05
tear_fraction = 1 / (F - 1)
tear_cell = tear_radius / np.sqrt(tear_fraction)
tear_flux = damaged_relative_flux(tear_radius, tear_cell)
tear_estimate = tear_fraction + (1 - tear_fraction) / F
# Four percent covers the extra spreading flow around the tear's edge
assert abs(tear_flux / tear_estimate - 1) < 0.04
assert hole_fraction < tear_fraction / 10

# Temperature of use: both layer permeabilities change
k_eV = constants.k / constants.e
inverse_T_change = 1 / T_ref - 1 / T_use
substrate_gain = np.exp(E_s * inverse_T_change / k_eV)
coating_gain = np.exp(E_c * inverse_T_change / k_eV)
F_hot = 1 + resistance_ratio * np.exp(
    -(E_c - E_s) * inverse_T_change / k_eV)
hot_substrate = (L_s, D_s * substrate_gain, S_s)
hot_coating = (L_c, D_c * coating_gain, S_c)
hot_bare, _ = steady_concentration([hot_substrate])
hot_coated, _ = steady_concentration([hot_coating, hot_substrate])
assert abs(hot_bare / hot_coated / F_hot - 1) < 1e-7
assert F_hot < F

# Engineering fluxes; one barrer is 1e-10 cm3(STP) cm/(cm2 s cmHg)
pressure_torr = constants.atm / constants.torr
seconds_per_day, cm2_per_m2 = constants.day, 1e4
bare_rate = (P_s_barrer * 1e-10 / (L_s * 1e-4) * pressure_torr / 10
             * seconds_per_day * cm2_per_m2)
coated_rate = bare_rate * coated_flux / bare_flux
gas_rate = (gas_diffusivity_cm2_s / gas_film_cm
            * constants.zero_Celsius / T_ref
            * seconds_per_day * cm2_per_m2)
gas_resistance_fraction = coated_rate / gas_rate
assert gas_resistance_fraction < 1e-6

rate_unit = "cm3(STP)/(m2 day)"
print(f"Polymer thickness: {L_s:.1f} um")
print(f"Coating thickness: {L_c * 1000:.1f} nm")
print(f"Coating/polymer permeability: {permeability_ratio:.1e} (no unit)")
print(f"Polymer permeability: {P_s_barrer:.4f} barrer")
print(f"Coating permeability: {P_s_barrer * permeability_ratio:.2e} barrer")
print(f"Pressure difference: {pressure_torr:.1f} Torr")
print(f"Reference temperature: {T_ref:.1f} K")
print(f"Coating/polymer resistance: {resistance_ratio:.4f} (no unit)")
print(f"Reduction factor, formula: {F:.4f} (no unit)")
print(f"Reduction factor, numerical: {F_numeric:.4f} (no unit)")
print(f"Remaining flux: {100 / F:.3f} percent")
print(f"Bare-film N2 flux: {bare_rate:.3f} {rate_unit}")
print(f"Coated-film N2 flux: {coated_rate:.4f} {rate_unit}")
print(f"Interface pressure: {pressure_torr * interface_p:.3f} Torr")
print(f"Polymer diffusivity: {D_s * 1e-8:.2e} cm2/s")
print(f"Coating diffusivity: {D_c * 1e-8:.2e} cm2/s")
print(f"Coating/polymer solubility: {S_c / S_s:.3f} (no unit)")
print(f"Bare time lag, formula: {lag_bare:.2f} s")
print(f"Bare time lag, numerical: {lag_bare_numeric:.2f} s")
print(f"Coated lag, polymer term: {lag_polymer_part:.2f} s")
print(f"Coated lag, coating term: {lag_coating_part:.2f} s")
print(f"Coated time lag, formula: {lag_coated:.2f} s")
print(f"Coated time lag, numerical: {lag_coated_numeric:.2f} s")
print(f"Small-hole radius: {hole_radius:.2f} um")
print(f"Hole density for doubling: {hole_density * 1e6:.1f} per mm2")
print(f"Small-hole open area: {100 * hole_fraction:.4f} percent")
print(f"Small-hole reduction, estimate: {1/(1/F+hole_extra):.3f} (no unit)")
print(f"Small-hole reduction, numerical: {1 / hole_flux:.3f} (no unit)")
print(f"Wide-tear radius: {tear_radius:.1f} um")
print(f"Wide-tear open area: {100 * tear_fraction:.3f} percent")
print(f"Wide-tear reduction, estimate: {1 / tear_estimate:.3f} (no unit)")
print(f"Wide-tear reduction, numerical: {1 / tear_flux:.3f} (no unit)")
print(f"Polymer activation energy: {E_s:.2f} eV")
print(f"Coating activation energy: {E_c:.2f} eV")
print(f"Higher temperature of use: {T_use:.1f} K")
print(f"Polymer permeability gain on heating: {substrate_gain:.3f} (no unit)")
print(f"Coating permeability gain on heating: {coating_gain:.3f} (no unit)")
print(f"Reduction factor when hot: {F_hot:.3f} (no unit)")
print(f"Hot coated flux: {bare_rate*substrate_gain/F_hot:.3f} {rate_unit}")
print(f"Gas diffusivity: {gas_diffusivity_cm2_s:.2f} cm2/s")
print(f"Stagnant gas-film thickness: {gas_film_cm * 10:.2f} mm")
print(f"Gas/coated-film resistance: {gas_resistance_fraction:.2e} (no unit)")
print("verified")
```

Output:

```
Polymer thickness: 10.0 um
Coating thickness: 50.0 nm
Coating/polymer permeability: 1.0e-04 (no unit)
Polymer permeability: 0.0050 barrer
Coating permeability: 5.00e-07 barrer
Pressure difference: 760.0 Torr
Reference temperature: 298.0 K
Coating/polymer resistance: 50.0000 (no unit)
Reduction factor, formula: 51.0000 (no unit)
Reduction factor, numerical: 51.0000 (no unit)
Remaining flux: 1.961 percent
Bare-film N2 flux: 32.832 cm3(STP)/(m2 day)
Coated-film N2 flux: 0.6438 cm3(STP)/(m2 day)
Interface pressure: 14.902 Torr
Polymer diffusivity: 1.00e-09 cm2/s
Coating diffusivity: 1.00e-12 cm2/s
Coating/polymer solubility: 0.100 (no unit)
Bare time lag, formula: 166.67 s
Bare time lag, numerical: 166.67 s
Coated lag, polymer term: 493.46 s
Coated lag, coating term: 4.33 s
Coated time lag, formula: 497.79 s
Coated time lag, numerical: 497.79 s
Small-hole radius: 0.50 um
Hole density for doubling: 980.4 per mm2
Small-hole open area: 0.0770 percent
Small-hole reduction, estimate: 25.500 (no unit)
Small-hole reduction, numerical: 25.755 (no unit)
Wide-tear radius: 500.0 um
Wide-tear open area: 2.000 percent
Wide-tear reduction, estimate: 25.500 (no unit)
Wide-tear reduction, numerical: 25.279 (no unit)
Polymer activation energy: 0.30 eV
Coating activation energy: 0.50 eV
Higher temperature of use: 323.0 K
Polymer permeability gain on heating: 2.470 (no unit)
Coating permeability gain on heating: 4.513 (no unit)
Reduction factor when hot: 28.364 (no unit)
Hot coated flux: 2.859 cm3(STP)/(m2 day)
Gas diffusivity: 0.20 cm2/s
Stagnant gas-film thickness: 1.00 mm
Gas/coated-film resistance: 4.06e-10 (no unit)
verified
```
